FLUORESCENCE YIELD OF A NiO CRYSTAL AT THE O K EDGE: A WORKED PROBLEM WITH MARGIN NOTES

PROBLEM

A flat NiO single crystal of thickness d = 0.5 mm is irradiated just above the O K edge, and the O K fluorescence leaving through the irradiated face is counted. The beam makes the angle φ with the surface, and the detected rays make the angle θ with the surface. Beam and detector lie in one plane with the surface normal, on opposite sides of it, and φ + θ is a right angle.

Data. The cubic cell has a = 4.171 Å (compiled value, listed by Peitao Liu 2019) and holds 4 formula units, as rock salt does. The cross sections per formula unit are assumed model parameters, constant over the energies used:
  O 1s channel, smooth part: σ_a = 0.005 Å²
  all other channels at the incident energy: σ_b = 0.012 Å²
  all channels at the emitted energy: σ_f = 0.013 Å²

Premises. Absorption is independent of polarisation, emission is isotropic, and rays are neither refracted nor reflected. Each O 1s hole emits a counted photon with a fixed probability ε. Emitted photons lie below the 1s threshold, so σ_f has no 1s part. Scattered photons and secondary excitation are left out.

Conventions. The true 1s absorption is μ_a(1 + χ), where μ_a is its smooth part. The smooth total at the incident energy is μ_t = μ_a + μ_b, and μ_f is the total at the emitted energy. The measured χ_exp is I_f/I_f0 − 1, where I_f0 is the yield for χ = 0.

Questions.
(a) Derive the yield and the correction for a thick crystal.
(b) Find the suppression for φ/θ = 45°/45°, 80°/10° and 10°/80°.
(c) At 45°/45° a peak reads χ_exp = +0.10 and a trough reads −0.10. Find χ for both. A near-edge line reads 2.0 times the smooth yield; find its true height.
(d) Find what changes if the crystal is thinned to 100 nm.
(e) Find what a detector slit from θ = 5° to 15° does at φ = 80°, and what grazing exit costs in incident photons.

SOLUTION, AS NOTES TO EACH LINE

Note 1. To the line “I_f ∝ μ_a/(μ_t + g μ_f)”: where one sine goes.

Take χ = 0 first. At depth z the beam has travelled z/sin φ, so its intensity is I_0 exp(−μ_t z/sin φ). A layer dz is crossed along a path dz/sin φ, not dz. The 1s absorption in it is therefore I_0 exp(−μ_t z/sin φ) μ_a dz/sin φ. The emitted photon has the path z/sin θ to the surface and survives with probability exp(−μ_f z/sin θ). For a small detector of solid angle ΔΩ,

  I_f = I_0 ε (ΔΩ/4π) (μ_a/sin φ) ∫₀^d exp(−K z) dz,
  K = μ_t/sin φ + μ_f/sin θ.

The integral is [1 − exp(−K d)]/K. Multiplying numerator and denominator by sin φ gives

  I_f = I_0 ε (ΔΩ/4π) μ_a [1 − exp(−K d)]/(μ_t + g μ_f),  g = sin φ/sin θ.

The sine in the path element is what leaves μ_t without an angular factor. If it is forgotten, the result carries a spurious factor sin φ.

Note 2. To the word “thick”: thick compared with what.

The comparison length is 1/K. The density of formula units is n = 4/a³ = 5.51 × 10²² cm⁻³, and each μ is n times its cross section:

  μ_a = 2.76 × 10⁴ cm⁻¹
  μ_t = 9.37 × 10⁴ cm⁻¹
  μ_f = 7.17 × 10⁴ cm⁻¹

At 45°/45° this gives 1/K = 42.8 nm and K d = 1.17 × 10⁴. The other two geometries have a larger K. The exponential is dropped for the full crystal in all three.

Note 3. To the line “χ_exp = χ(1 − S)/(1 + Sχ)”: χ enters twice.

A positive χ raises the 1s absorption and also shortens the depth from which the holes are collected; a negative χ does the reverse. Replace μ_a by μ_a(1 + χ) in the numerator and μ_t by μ_t + μ_a χ in the denominator. The thick yield becomes proportional to

  μ_a(1 + χ)/(μ_t + g μ_f + μ_a χ).

Define S with the smooth coefficients alone:

  S = μ_a/(μ_t + g μ_f).

Dividing by the yield at χ = 0 gives

  1 + χ_exp = (1 + χ)/(1 + Sχ),

and subtracting 1 gives

  χ_exp = χ(1 − S)/(1 + Sχ).

No expansion in χ was made. Since μ_t contains μ_a, S lies between 0 and 1. Since absorption is not negative, χ ≥ −1, so the denominator stays positive.

Note 4. To the symbol S: the density drops out.

Every μ carries the same factor n, so

  S = σ_a/(σ_a + σ_b + g σ_f).

The lattice constant sets the depth scale of Note 2 but not the thick-crystal correction. At 45°/45°, g = 1.00 and

  S = 0.005 Å²/(0.0170 Å² + 1.00 × 0.013 Å²) = 0.167.

The three geometries give:

  φ = 45°, θ = 45°: g = 1.00, S = 0.167, 1 − S = 0.833
  φ = 80°, θ = 10°: g = 5.67, S = 0.0551, 1 − S = 0.945
  φ = 10°, θ = 80°: g = 0.176, S = 0.259, 1 − S = 0.741

For small χ the measured amplitude is 1 − S times the true one. The last column therefore answers question (b) for the model.

Note 5. To the phrase “S tends to zero at grazing exit”: which angle is meant.

Let θ → 0 at fixed φ. Then g → ∞, and S approaches μ_a sin θ/(μ_f sin φ), which vanishes. The escape path now limits the collection depth, and this path does not depend on χ. The yield then follows μ_a(1 + χ) itself.

Let φ → 0 at fixed θ instead. Then g → 0, and S rises to μ_a/μ_t = 0.294. Grazing incidence therefore gives the strongest suppression.

Angles measured from the normal turn the sines into cosines. With the pair 80° and 10°, a mistake between the two conventions exchanges the second and third geometries, and S changes from 0.0551 to 0.259.

Note 6. To the line “χ = χ_exp/(1 − S − Sχ_exp)”: why one scale factor does not do.

Multiply the relation of Note 3 by 1 + Sχ and collect the terms in χ:

  χ_exp = χ(1 − S − Sχ_exp),
  χ = χ_exp/(1 − S − Sχ_exp).

For the peak, χ = 0.10/(0.833 − 0.0167) = 0.122. For the trough, χ = −0.10/(0.833 + 0.0167) = −0.118. Equal readings of opposite sign thus belong to unequal values of χ. Division by 1 − S alone would give ±0.120, too small at the peak and too large in magnitude at the trough.

Note 7. To the near-edge line: the same formula without the letter χ.

Write f = 1 + χ for the true height and f_exp = 1 + χ_exp for the measured one, both in units of the smooth value. Then

  f_exp = f/(1 − S + S f),
  f = f_exp(1 − S)/(1 − S f_exp).

The reading f_exp = 2.0 gives f = 2.50. As f grows without bound, f_exp approaches 1/S = 6.00. A reading at or above this ceiling contradicts the premises or the value of S.

The slope df/df_exp = (1 − S)/(1 − S f_exp)² tells how a small reading error is passed on. It is 1.20 at f_exp = 1 and 1.88 at the line. The tall line is therefore corrected with a larger magnification of error.

Note 8. To the yield I_f0: a line through the middle of the wiggles is not I_f0.

Take a model oscillation χ = A sin ψ with an assumed amplitude A = 0.2. Its mean over a period is zero, but the mean of χ_exp is not. Write

  χ_exp = [(1 − S)/S] [1 − 1/(1 + Sχ)].

The mean of 1/(1 + SA sin ψ) over one period is 1/√(1 − S²A²), so

  ⟨χ_exp⟩ = [(1 − S)/S] [1 − 1/√(1 − S²A²)].

At 45°/45° this equals −0.00278. The period average of the yield lies below I_f0 by this fraction. If the true χ has zero mean, the scale of I_f0 is fixed by requiring that the corrected χ, not χ_exp, averages to zero.

Note 9. To the factor 1 − exp(−K d): it changes the amplitude as well as the yield.

For a thinned crystal the exponential also contains χ, because K contains the incident absorption. Put X = K d at χ = 0. Increasing χ from zero changes ln I_f at the rate

  1 − S + (μ_a d/sin φ)/(e^X − 1).

The first term comes from the number of holes, the second from the denominator, and the third from the exponential. Since μ_a d/sin φ = S X, the small-signal amplitude ratio is

  χ_exp/χ = 1 − S[1 − X/(e^X − 1)].

For X → 0 the fraction X/(e^X − 1) tends to 1 and the suppression disappears. For X → ∞ the fraction vanishes and the ratio returns to 1 − S.

At 100 nm and 45°/45°, X = 2.34 and the ratio is 0.875, compared with 0.833 for the thick crystal. Applying the thick correction to this slab would make a small χ too large by the factor 1.05. This answers question (d).

A thickness test on the yield alone can mislead. The yield falls short of its thick value by the fraction e^(−X). A shortfall of 0.01 is reached at d = ln(1/0.01)/K = 197 nm. There the bracket in the amplitude ratio still falls short of 1 by 0.0465. The second shortfall exceeds the first at every finite thickness, because

  X/(e^X − 1) = e^(−X) X/(1 − e^(−X))

and X > 1 − e^(−X) for X > 0.

Note 10. To the single angle θ: a slit does not average S plainly.

The thick yield at χ = 0, per unit solid angle, is proportional to S(θ). Directions with larger S therefore send more photons. With χ present, each direction contributes S(1 + χ)/(1 + Sχ). Sum over directions, divide by the sum at χ = 0, and keep the first order in χ:

  χ_exp/χ = 1 − S_eff,  S_eff = ⟨S²⟩/⟨S⟩.

The brackets are averages over solid angle. Because ⟨S²⟩ ≥ ⟨S⟩², S_eff is at least the plain mean. Let the slit accept equal solid angle in equal intervals of θ. From 5° to 15° at φ = 80° the result is S_eff = 0.0574, compared with S = 0.0551 at the central angle. The slit therefore suppresses slightly more than its central ray does.

Note 11. To the advice “use grazing exit”: its price in photons.

The thick yield is I_f0 = I_0 ε (ΔΩ/4π) S. The quantity that measures the distortion also measures the signal. Let C be the number of incident photons times ε ΔΩ/4π, so that the mean count at χ = 0 is C S. Assume Poisson counts, no background, and known I_f0 and S. Near χ = 0 the standard deviation of χ_exp is 1/√(C S). The correction multiplies it by 1/(1 − S), so

  δχ = 1/[√(C S) (1 − S)].

For equal δχ, C must scale as 1/[S(1 − S)²]. Going from 45°/45° to 80°/10° with the same solid angle requires 2.35 times as many incident photons. In exchange, the amplitude correction 1/(1 − S) falls from 1.20 to 1.06.

The function √S (1 − S) rises up to S = 1/3. In this model S stays below μ_a/μ_t = 0.294, which is less than 1/3. Every step towards grazing exit therefore reduces the distortion and increases the counting noise at a fixed number of incident photons and fixed solid angle. This completes question (e).